# Why dual-mode permeability falls with upstream pressure in a glassy polymer

## 1. What dimensions and symmetry allow

A homogeneous polymer film of thickness \(l\) separates gas at upstream pressure \(p_2\) from gas at downstream pressure \(p_1\). The steady flux \(J\), positive from upstream to downstream, defines the permeability

\[
P=\frac{Jl}{p_2-p_1}.
\]

The film holds gas in two populations. Dissolved molecules have concentration \(C_D\), solubility coefficient \(k_D\) and diffusivity \(D_D\). Molecules in microscopic holes have concentration \(C_H\), diffusivity \(D_H\), capacity \(C_H'\) (the value of \(C_H\) when every hole is full) and affinity \(b\), an inverse pressure. All five coefficients are taken as constants.

Concentration, pressure, length and time are four independent dimensions. The eight inputs \(k_D,D_D,D_H,C_H',b,p_1,p_2,l\) therefore form four dimensionless groups. Time occurs only in the two diffusivities, so they can enter a group only through their ratio, which contains no length. Nothing is then left to cancel the dimension of \(l\), so it cannot enter a group, and

\[
\frac{P}{k_DD_D}=\Phi(F,K,bp_1,bp_2),\qquad
F=\frac{D_H}{D_D},\qquad K=\frac{C_H'b}{k_D}.
\]

Turning the film over reverses the flux and the pressure difference together, so \(\Phi\) is unchanged when \(p_1\) and \(p_2\) are exchanged.

There is one gap in this argument. Molecules pass between the populations at some rate \(r\), which supplies a further group \(rl^2/D_D\) and could bring the thickness back. Section 4 shows that it drops out if both populations are in equilibrium with the gas at the faces.

## 2. The simplest case: no holes, or holes that hold still

Without holes, \(C_D=k_Dp\) at each face and \(J=-D_D\,dC_D/dx\). Constant flux makes the profile linear:

\[
Jl=D_Dk_D(p_2-p_1),\qquad P=k_DD_D .
\]

Now add holes whose molecules cannot move through the film, \(D_H=0\). In steady state no hole gains or loses molecules on average, so the dissolved flux is still constant and \(P\) is still \(k_DD_D\). The holes raise the gas content but not the steady flux. With constant coefficients, a saturating sorption isotherm is thus not enough to make the permeability depend on pressure; the hole population has to carry current.

## 3. Holes that fill, and molecules that hop between them

**Occupancy.** Let each hole take one molecule, and let \(\theta\) be the mean fraction filled. Capture needs a dissolved molecule and an empty hole, so its rate per hole is \(\kappa C_D(1-\theta)\), with the averages factorized. Release has rate \(r\theta\). At equilibrium with gas at pressure \(p\), where \(C_D=k_Dp\),

\[
\kappa k_Dp(1-\theta)=r\theta .
\]

With \(b=\kappa k_D/r\) this reads \(bp(1-\theta)=\theta\), and collecting \(\theta\) gives the Langmuir form

\[
\theta=\frac{bp}{1+bp},\qquad C_H=C_H'\frac{bp}{1+bp}.
\]

For \(bp\ll1\) it is linear, \(C_H\simeq C_H'bp=Kk_Dp\), so \(K\) is the ratio of hole to dissolved population at low pressure. For \(bp\gg1\) the holes are full.

**Flux.** It is not obvious that \(D_H\) can stay constant as the holes fill, since a molecule cannot enter a full hole. Consider a row of equivalent holes with spacing \(a\). Let \(h_i\) be 1 if hole \(i\) is full and 0 if it is empty, and let \(w\) be the hop rate to one given empty neighbour. The mean net rate from \(i\) to \(i+1\) is

\[
w\langle h_i(1-h_{i+1})\rangle-w\langle h_{i+1}(1-h_i)\rangle
=w\langle h_i\rangle-w\langle h_{i+1}\rangle .
\]

The products \(h_ih_{i+1}\) cancel before any average is factorized, so correlations between neighbours do no harm. One layer of holes has capacity \(C_H'a\) per unit area, hence

\[
J_H=C_H'aw(\theta_i-\theta_{i+1})\simeq-C_H'a^2w\frac{d\theta}{dx}
=-D_H\frac{dC_H}{dx},\qquad D_H=wa^2 .
\]

Blocking slows the forward and the backward hops so that the net flux keeps a constant coefficient. This needs equal hop rates in both directions and no interaction beyond single occupancy.

In another picture, a fixed fraction \(F\) of the hole population moves with diffusivity \(D_D\) while the rest is immobile. The flux contains the same product, \(FD_DC_H=D_HC_H\), so both pictures give the same permeability.

## 4. Both populations together

Let \(R\) be the net local rate at which dissolved molecules enter holes. In steady state

\[
0=D_D\frac{d^2C_D}{dx^2}-R,\qquad
0=D_H\frac{d^2C_H}{dx^2}+R .
\]

Exchange removes from one population what it adds to the other. Adding the equations eliminates \(R\), and one integration gives a constant, the total flux:

\[
J=-\frac{d}{dx}\left(D_DC_D+D_HC_H\right).
\]

Integrating from the upstream face \(x=0\) to the downstream face \(x=l\) leaves face values alone:

\[
Jl=D_D\,[C_D(0)-C_D(l)]+D_H\,[C_H(0)-C_H(l)] .
\]

The exchange rate inside the film has disappeared. If both populations are in equilibrium with the gas at the two faces, this closes the gap left in Section 1; equilibrium is not needed inside.

The condition at the faces is not automatic. If the holes there fill and empty only through the dissolved population, exchange must be fast compared with diffusion through the film. At low pressure the measure of this is \(\Lambda^2=rl^2(1/D_H+K/D_D)\), and the linearized equations, with no hole current through the faces, give \(P=k_DD_D(1+FK)/[1+FK\tanh(\Lambda/2)/(\Lambda/2)]\). The shortfall decreases only as \(1/\Lambda\): for \(F=0.25\) and \(K=4/3\) the hole part of \(P\) is still about 11% short at \(rl^2/D_D=100\) and 4% short at 1000. With slow exchange such holes carry little current, \(P\) falls towards \(k_DD_D\), and the thickness matters again. From here on, equilibrium at the faces is assumed.

At the faces the isotherms apply. The Langmuir difference, over a common denominator, is

\[
\frac{bp_2}{1+bp_2}-\frac{bp_1}{1+bp_1}
=\frac{bp_2(1+bp_1)-bp_1(1+bp_2)}{(1+bp_1)(1+bp_2)}
=\frac{b(p_2-p_1)}{(1+bp_1)(1+bp_2)},
\]

because the terms \(b^2p_1p_2\) cancel. Dividing \(Jl\) by \(p_2-p_1\),

\[
P=k_DD_D+\frac{D_HC_H'b}{(1+bp_1)(1+bp_2)} .
\]

Since \(D_HC_H'b=k_DD_D\,FK\),

\[
\boxed{P=k_DD_D\left[1+\frac{FK}{(1+bp_1)(1+bp_2)}\right]}
\]

This has the required symmetry in \(p_1\) and \(p_2\). With vacuum downstream, \(p_1=0\), it becomes

\[
P=k_DD_D\left[1+\frac{FK}{1+bp_2}\right].
\]

**Limits.** At low pressure \(P\to k_DD_D(1+FK)\): both populations conduct in parallel. At high pressure \(P\to k_DD_D\): the upstream holes are full, the hole current has reached its ceiling \(D_HC_H'/l\), and dividing a fixed current by a growing pressure gives a vanishing contribution. Half of the fall is complete at \(p_2=1/b\). For a small pressure difference, \(p_1\to p_2=p\), the factor becomes \(1/(1+bp)^2\), the local slope of the Langmuir isotherm relative to its initial slope.

**Sign.** For \(p_1=0\),

\[
\frac{dP}{dp_2}=-k_DD_D\frac{FKb}{(1+bp_2)^2},
\]

which is negative if \(F\), \(K\) and \(b\) are all positive. The flux itself still grows with pressure, since both terms of \(Jl=k_DD_Dp_2+D_HC_H'bp_2/(1+bp_2)\) increase.

**A small chain with all correlations kept.** Take three cells between two reservoirs, each cell with one hole and a dissolved population. Dissolved molecules hop at rate 1 and hole molecules at rate 0.25. The upstream reservoir has 0.2 dissolved molecules per cell and hole occupancy \(1.2/2.2=0.5455\); the downstream one is empty. The mean currents over the four bonds add up to the difference between the reservoirs, so the predicted current is

\[
\frac{0.2+0.25\times0.5455}{4}=0.0841 .
\]

Solving the master equation for the probabilities of all configurations, with at most five dissolved molecules per cell, gives 0.0841 without exchange and also with a release rate of 3. Without exchange the occupancies of the first two holes have covariance \(-0.0124\). They are correlated, yet the current is the one predicted.

## 5. What exchange does change: the profile

Let \(p_1=0\), \(q=bp_2\), \(s=1-x/l\), and \(u=C_D/(k_Dp_2)\).

If exchange inside the film is very slow, while both populations still equilibrate with the gas at the faces, each population diffuses alone and both profiles are linear: \(u=s\) and \(\theta=sq/(1+q)\). The occupancy then lies below its local equilibrium value \(qs/(1+qs)\). The difference is largest where the two slopes in \(s\) agree, \(q/(1+qs)^2=q/(1+q)\), that is at \(1+qs=\sqrt{1+q}\). There it equals

\[
\left(1-\frac1{\sqrt{1+q}}\right)-\frac{\sqrt{1+q}-1}{1+q}
=\left(1-\frac{1}{\sqrt{1+q}}\right)^2 .
\]

If exchange is fast, \(\theta=qu/(1+qu)\) everywhere. The flux between \(x\) and the downstream face equals the flux through the whole film, so

\[
u+\frac{FKu}{1+qu}=s\,m,\qquad m=1+\frac{FK}{1+q}.
\]

Multiplying by \(1+qu\) and collecting powers,

\[
qu^2+(1+FK-qsm)u-sm=0,
\]

of which the positive root is the physical one.

For \(q=1.2\) and \(FK=1/3\), the values of the example below, the root at mid-film is \(u=0.475\). It lies below one half because the left side of the profile equation is concave in \(u\): at \(u=1/2\) it already exceeds \(m/2\).

A collocation solution of the two coupled diffusion equations covers finite rates, measured by \(rC_H'l^2/(D_Dk_Dp_2)\). At 0.01 the mid-film value is 0.500 and the largest departure of \(\theta\) from equilibrium is 0.105, close to the slow limit \((1-1/\sqrt{2.2})^2=0.106\). At 1000 they are 0.475 and 0.0004. In both cases \(P/(k_DD_D)=1.1515\).

## 6. Solubility falls faster than mean diffusivity rises

With vacuum downstream, define \(S=C(p_2)/p_2\), where \(C=C_D+C_H\), and \(\bar D=P/S\). Then

\[
S=k_D\left[1+\frac{K}{1+q}\right],\qquad
\bar D=D_D\frac{1+FKg}{1+Kg},\qquad g=\frac1{1+q}.
\]

Differentiating the second expression,

\[
\frac{d\bar D}{dg}=D_D\frac{FK(1+Kg)-K(1+FKg)}{(1+Kg)^2}
=-D_D\frac{K(1-F)}{(1+Kg)^2}.
\]

Pressure lowers \(g\), so for \(F<1\) the mean diffusivity rises: a smaller share of the gas sits in the slow population. The product \(P=S\bar D\) nevertheless falls if \(F>0\), by Section 4. At \(F=0\) the two trends cancel and \(P\) is constant.

## 7. A different hop gives a different law

The factor \(1/(1+bp_2)\) was derived for hops from hole to hole. Suppose instead that a molecule leaves hole \(i\) for the dissolved state in a neighbouring cell, and that the reverse hop also occurs. Write \(z_i=bp_i\), where \(p_i\) is the gas pressure that would be in equilibrium with the dissolved population of cell \(i\). With rate constant \(\rho\) and factorized averages, the net rate from cell \(i\) to \(i+1\) is

\[
\rho\left[\theta_i-z_{i+1}(1-\theta_i)+z_i(1-\theta_{i+1})-\theta_{i+1}\right].
\]

If exchange within each cell is fast, \(\theta_i=z_i(1-\theta_i)\), and the four terms combine to

\[
\rho(z_i-z_{i+1})\left[(1-\theta_i)+(1-\theta_{i+1})\right].
\]

For many cells this is proportional to \(-(1-\theta)\,dz/dx\), with \(1-\theta=1/(1+z)\). Here blocking does not cancel. Integrating across the film and dividing by \(q\), which is proportional to the pressure difference,

\[
\frac1q\int_0^q\frac{dz}{1+z}=\frac{\ln(1+q)}{q}.
\]

This replaces \(1/(1+q)\) when the low-pressure contribution \(FK\) is held fixed. It also falls with pressure, because its derivative is \([q/(1+q)-\ln(1+q)]/q^2\) and \(\ln(1+q)>q/(1+q)\) for \(q>0\). The same inequality shows that it lies above \(1/(1+q)\).

At small \(q\) the two factors are \(1-q\) and \(1-q/2\). Both laws have the same limits, \(k_DD_D(1+FK)\) at low pressure and \(k_DD_D\) at high pressure. If \(b\) is known from sorption and \(FK\) from the ratio of these two limits, the predicted initial slopes differ by a factor of two. Telling the mechanisms apart in this way needs data close to both limits, and the upper one is approached slowly: at \(q=6\) the factor \(1/(1+q)\) is still 0.14 and the logarithmic one 0.32. At \(q=1.2\) the logarithmic factor is 0.657; solving the factorized hop equations for a chain of 40 bonds gives the same to three digits.

## 8. Nitrogen through polycarbonate

The following inputs are rough typical values for nitrogen in glassy polycarbonate near 308 K, not a fit to data:

- \(k_D=0.09\) cm³(STP)/(cm³ atm), \(C_H'=2\) cm³(STP)/cm³, \(b=0.06\) atm⁻¹
- \(D_D=2\times10^{-8}\) cm²/s, \(D_H=5\times10^{-9}\) cm²/s, \(l=25\) µm

They give \(F=0.25\), \(K=2\times0.06/0.09=1.333\) and \(FK=0.333\). One barrer is \(10^{-10}\) cm³(STP) cm/(cm² s cmHg). Since 1 atm is 76 cmHg, it equals \(7.6\times10^{-9}\) in the same units per atm. The high-pressure limit is

\[
k_DD_D=1.8\times10^{-9}\ \frac{\mathrm{cm^3(STP)\,cm}}{\mathrm{cm^2\,s\,atm}}=0.237\ \text{barrer},
\]

and the low-pressure limit is \(1.333\) times this, 0.316 barrer. At \(p_2=20\) atm with vacuum downstream, \(q=1.2\) and

\[
P=0.2368\left(1+\frac{0.3333}{2.2}\right)=0.273\ \text{barrer}.
\]

| \(p_2\) (atm) | \(P\) (barrer) | \(S\) (cm³(STP)/(cm³ atm)) | \(\bar D\) (10⁻⁸ cm²/s) |
|---|---|---|---|
| 1 | 0.311 | 0.203 | 1.16 |
| 5 | 0.298 | 0.182 | 1.24 |
| 10 | 0.286 | 0.165 | 1.32 |
| 20 | 0.273 | 0.145 | 1.43 |

From 1 to 20 atm the solubility falls by 29%, the mean diffusivity rises by 23%, and the permeability falls by 12%. Measured from zero pressure the fall is 13.6%. Half of the possible fall would be reached at \(1/b=16.7\) atm.

The flux at 20 atm is \(2.07\times10^{-9}\times20/(25\times10^{-4})=1.66\times10^{-5}\) cm³(STP)/(cm² s). Using the zero-pressure permeability would overestimate it by \(0.3158/0.2727-1=16\%\). Raising the downstream pressure to 1 atm lowers \(P\) only slightly, to 0.271 barrer, because \(1+bp_1=1.06\).

## 9. Where the law fails, and by how much

**Type of hop.** If the whole hole contribution came from the hops of Section 7, the bracket at 20 atm would be \(1+0.333\times0.657=1.219\) instead of 1.1515. The permeability would be 5.9% higher, and its fall from zero pressure would be 8.6% instead of 13.6%.

**Plasticization.** Dissolved gas can loosen the polymer. Let the dissolved diffusivity be \(D_De^{\beta C_D}\), with \(D_H\) unchanged. For \(p_1=0\) the dissolved part of \(Jl\) is

\[
\int_0^{k_Dp_2}D_De^{\beta C}dC=D_D\frac{e^{\beta k_Dp_2}-1}{\beta},
\]

so, with \(y=\beta k_Dp_2\),

\[
P=k_DD_D\left[\frac{e^y-1}{y}+\frac{FK}{1+bp_2}\right].
\]

The first term rises with pressure. Setting \(dP/dp_2=0\) gives

\[
\beta k_D\frac{(y-1)e^y+1}{y^2}=\frac{FKb}{(1+bp_2)^2}.
\]

At 20 atm a numerical root search gives \(\beta=0.083\) cm³/cm³(STP). Both terms of \(P\) are convex in \(p_2\), so for this \(\beta\) the permeability has its minimum at 20 atm and rises beyond it. A trial value \(\beta=0.02\) raises \(P\) at 20 atm by 1.6% and leaves it still falling there; its minimum then lies near 59 atm.

**Other effects.** These estimates also refer to \(P\) at 20 atm, with rough or trial coefficients:

- Let half the holes have affinity \(b/3\) and half \(5b/3\), each group conducting separately with the same \(D_H\). The mean affinity, and so \(K\), is unchanged, but \(P\) falls by 1.7%. The sign depends on how the holes are connected: if the two kinds alternate along the path, with local equilibrium, factorized averages and the same low-pressure \(FK\), the local hole coefficient varies as \(1/[(1+bp/3)(1+5bp/3)]\) and \(P\) rises by 0.6%.
- Pressure squeezes the polymer. A factor \(e^{-p_2V/R_gT}\) on both diffusivities, with gas constant \(R_g\), activation volume \(V=30\) cm³/mol and the full pressure throughout the film, lowers \(P\) by 2.3%.
- Replacing pressure by fugacity, \(p_2e^{Bp_2/R_gT}\) with \(B=-4\) cm³/mol, lowers \(P\) by 0.3%.
- With 40 cm³/mol for the sorbed gas, its volume fraction \(\phi\) at the upstream face is about 0.5%. The correction for bulk flow is at most \(\phi/(1-\phi)\), which is of the same size.
- A permeation energy of 20 kJ/mol makes a rise of 1 K increase \(P\) by 2.6%, about a fifth of the pressure effect sought. If the film warmed by 1 K between the low-pressure and the 20 atm measurement, the fall of 13.6% would appear as 11.4%.

**The real case.** Nitrogen permeability in polycarbonate is roughly a few tenths of a barrer, the range found here. A thickness of 25 µm suits a laboratory film; the selective layers of separation membranes are far thinner, of order 0.1 µm, and glassy layers that thin age faster, so their coefficients depend on thickness and time and cannot simply be taken from thick films. For nitrogen, the estimates above change the 20 atm value by −1.7% or +0.6% for the trial spread of hole affinities, depending on how the holes are connected, and by up to 6% for a different type of hop. For a strongly sorbing gas such as carbon dioxide, constant \(D_D\) is a doubtful assumption, and the permeability can then pass through a minimum and rise. For a single gas, with vacuum downstream and with \(b\) and \(FK\) known, the zero-pressure limit of the permeability may be carried to higher pressure by multiplying its hole part, and only that part, by \(1/(1+bp_2)\), if the polymer stays glassy and unplasticized, the faces equilibrate with the gas, and hole-to-hole hops carry the Langmuir current. In a mixture the gases compete for the holes, and the factor changes.
